# Radial law of grit cutting depth in wafer grinding

A cup wheel thins a rotating wafer that is fed towards it at the rate $f$. Each ring of the wafer must lose material at a known rate, and the grits above that ring must cut it away. This balance fixes how deep the grits cut at each radius $r$.

## Premises and conventions

- The rim has mean radius $R$ and passes through the wafer centre. It touches the wafer along one arc, from the centre to the edge at $r=R_w$, with $R_w<2R$.
- The rim width $W$ and the number $C$ of active grits per rim area enter through the line density $\lambda=CW$. Until the last section the rim is a line carrying $\lambda$ active grits per length.
- Every grit moves through the silicon at the rim speed $v_s$. This is the limit in which the wafer's surface speed divided by $v_s$ tends to zero.
- A grit at depth $h$ removes a full triangular groove of half-angle $a$, where $a$ is measured from the groove's vertical midplane. Grooves don't share volume, and no material is pushed aside.
- Grinding is steady: averaged over a wafer turn, the surface recedes at $f$ at every radius.

If the depths at one radius differ, $h$ stands for their root mean square, because the removed volume depends on $h^2$.

## Step 1: one groove

**Predict:** if a grit cuts twice as deep, by what factor does its removal rate grow?

The groove is $2h\tan a$ wide at the top, so its cross-section is $h^2\tan a$. The grit removes the volume $v_s h^2\tan a$ per time. Twice the depth gives four times the rate.

## Step 2: where the rim lies

Let $\varphi$ be the angle at the wheel axis, counted along the touching arc from the wafer centre. The chord from the wafer centre to the point at $\varphi$ has length

$$r=2R\sin\frac{\varphi}{2}.$$

**Predict:** does a ring of width $dr$ hold more rim length near the centre or farther out?

The arc length is $ds=R\,d\varphi$, and differentiating the chord gives

$$\frac{dr}{ds}=\cos\frac{\varphi}{2}=\sqrt{1-\frac{r^2}{4R^2}}.$$

Hence $ds=dr/\sqrt{1-r^2/(4R^2)}$, which grows with $r$. The outer ring holds more rim length.

## Step 3: the smallest model

Cut the touching arc into two cells of equal length. Each spans the angle $\delta$ and holds $n=\lambda R\delta$ active grits on average. All grits in cell $j$ cut to one depth $h_j$, so the model has two unknowns.

Take a wafer of diameter 300 mm and a feed of 20 µm in 60 s. The model wheel has these assumed parameters: $R=$ 150 mm, $W=$ 3 mm, $C=$ 100 mm$^{-2}$, $v_s=$ 30 m/s and $a=$ 60°. Since $R_w=R$, the arc ends at $\varphi=\pi/3$, and $\delta=\pi/6$.

**Predict:** the cells hold equally many grits. Which cell cuts deeper?

The chord formula gives $r^2=2R^2(1-\cos\varphi)$. A cell from $\varphi_a$ to $\varphi_b$ therefore serves a wafer area $2\pi R^2(\cos\varphi_a-\cos\varphi_b)$. Setting the removal rates equal,

$$n\,v_s h_j^2\tan a=2\pi R^2 f(\cos\varphi_a-\cos\varphi_b).$$

With $\cos(\pi/6)=\sqrt3/2$ and $\cos(\pi/3)=1/2$, the two solutions are

$$h_1^2=\frac{6(2-\sqrt3)\,Rf}{\lambda v_s\tan a},\qquad
h_2^2=\frac{6(\sqrt3-1)\,Rf}{\lambda v_s\tan a}.$$

The outer cell cuts deeper, because the same number of grits serves a larger area. The depths are $h_1=$ 71.8 nm and $h_2=$ 119 nm, with the ratio

$$\frac{h_1}{h_2}=\sqrt{\frac{\sqrt3-1}{2}},$$

which is 0.605.

## Step 4: the general law

Now apply the balance to a ring of width $dr$. Its removal rate is $2\pi r f\,dr$, and $\lambda\,ds$ grits supply it:

$$2\pi r f\,dr=\lambda\,\frac{dr}{\sqrt{1-r^2/(4R^2)}}\,v_s h^2\tan a.$$

**Predict:** solve for $h$ before reading on. Does the geometric square root land above or below the fraction line?

$$\boxed{h(r)=\sqrt{\frac{2\pi r f\sqrt{1-r^2/(4R^2)}}{C\,W\,v_s\tan a}}}$$

It lands above: more rim length in a ring means less depth for each grit. In terms of the wheel angle, $r\sqrt{1-r^2/(4R^2)}=R\sin\varphi$, so

$$h^2=\frac{2\pi Rf\sin\varphi}{\lambda v_s\tan a}.$$

On this wafer $\varphi$ ends at $\pi/3$, below $\pi/2$, so the depth rises all the way to the edge. There it reaches 132 nm.

## Step 5: compare the two

**Predict:** will two cells reproduce the ratio of depths, their size, or both?

Let $\varphi_j$ be the middle angle of cell $j$. The identity

$$\cos\left(\varphi_j-\frac{\delta}{2}\right)-\cos\left(\varphi_j+\frac{\delta}{2}\right)=2\sin\varphi_j\sin\frac{\delta}{2}$$

turns the cell balance into

$$h_j^2=h(r_j)^2\,\frac{\sin(\delta/2)}{\delta/2},\qquad r_j=2R\sin\frac{\varphi_j}{2}.$$

The last factor is the same for both cells. The two-cell model thus gives the radial ratio of the general law exactly at the arc midpoints, while both depths are scaled by the common factor 0.9943.

| Cell | $\varphi_j$ | $r_j$ (mm) | Two-cell depth (nm) | General law (nm) |
|---|---|---|---|---|
| 1 | $\pi/12$ | 39.2 | 71.8 | 72.2 |
| 2 | $\pi/4$ | 115 | 119 | 119 |

With $N$ equal cells, $\delta=\pi/(3N)$. As $N$ grows, $\sin(\delta/2)/(\delta/2)$ tends to 1, and the sizes agree as well.

## Step 6: the wafer centre

For the line rim, $h$ vanishes as $\sqrt r$ when $r\to0$.

**Predict:** does a rim of finite width also cut to zero depth at the centre?

Let the rim reach from $R-W/2$ to $R+W/2$, with $C$ and $v_s$ uniform across it. For $r<W/2$ the whole circle of radius $r$ lies under the rim, and half of it lies on the touching side. The active area in a ring is then $\pi r\,dr$, and the balance reads

$$2\pi r f\,dr=C\,\pi r\,dr\,v_s h_c^2\tan a,
\qquad h_c=\sqrt{\frac{2f}{C v_s\tan a}}.$$

The radius cancels. The central depth is finite, $h_c=$ 11.3 nm for the model wheel.

For $W/2<r\le 2R-W/2$, which covers the rest of this wafer, the law of cosines gives the length of the circle under the touching side of the rim:

$$\ell(r)=r\left[\arccos\frac{R^2+r^2-(R+W/2)^2}{2Rr}-\arccos\frac{R^2+r^2-(R-W/2)^2}{2Rr}\right].$$

The balance becomes $h^2=2\pi r f/(C\,\ell\,v_s\tan a)$. At fixed $r$, $\ell/W$ tends to $1/\sqrt{1-r^2/(4R^2)}$ as $W\to0$, which restores the boxed law. At $r_1$ the finite-width depth is 0.99988 times the line-rim depth.

The $\sqrt r$ behaviour therefore belongs to radii with $W\ll r\ll R$. Inside $r<W/2$ it gives way to the constant depth $h_c$.

**Last prediction:** halve the feed rate and keep $C$, $a$ and $v_s$ fixed. What happens to the radial profile?

Every depth, $h_c$ included, is proportional to $\sqrt f$. All depths shrink by the factor $1/\sqrt2$, and their ratios between radii stay the same.